**Level slope of a symmetric finite well against thickness**

The program examines $F=-dE/dL=E|\psi(0)|^2=2E/W$ for the lowest level $E$ of a well of thickness $L$, where $W$ is the width of the hard-wall box with the same central density. It asserts that this formula, the central-density form and the interface form agree with slopes from diagonalising the position-dependent-mass Hamiltonian on a mesh; the largest relative difference printed is $1.4\times10^{-4}$. It also asserts the thin-well and thick-well laws, the position and height of the peak, and the equal-mass peak condition. For a barrier of 0.25 eV and masses 0.067 (well) and 0.092 (barrier), in free-electron masses, the slope peaks at 1.34 nm with 53.7 meV/nm. A scan of the formula finds one turning point. The output also sizes nonparabolicity, in-plane thermal motion, binding relative to $k_BT$, and steps of one monolayer. A rough Si/SiO$_2$ parameter set puts the peak at 0.18 nm, close to one atomic layer, where the continuum model is not reliable.

## Program and output

```python
"""Slope of the lowest level of a symmetric finite well against thickness.

Result under test: F = -dE/dL = E*|psi(0)|^2 = 2*E/W, with
    W = L + 2*r/(kappa*(1 - s + r*s)),  s = E/V0,  r = m_b/m_w.
F vanishes for L -> 0 and L -> infinity and peaks in between.
L: well thickness (nm); V0: barrier height (eV); E: level above well bottom (eV);
m_w, m_b: well and barrier mass (free-electron masses); kappa: barrier decay (1/nm).
Independent road: diagonalization of the position-dependent-mass Hamiltonian
on a mesh, with the slope taken by central differences of the eigenvalue.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/(2 m0), eV nm^2
KB = const.k / const.e                                # eV/K


def thickness_of_level(E, V, mw, mb):
    k = np.sqrt(mw * E / C)
    kappa = np.sqrt(mb * (V - E) / C)
    return 2 / k * np.arctan(kappa * mw / (k * mb))


def level(L, V, mw, mb):
    return brentq(lambda E: thickness_of_level(E, V, mw, mb) - L,
                  1e-9 * V, V * (1 - 1e-13), xtol=1e-15, rtol=1e-14)


def effective_width(E, L, V, mw, mb):
    r, s = mb / mw, E / V
    kappa = np.sqrt(mb * (V - E) / C)
    return L + 2 * r / (kappa * (1 - s + r * s))


def slope(L, V, mw, mb):
    E = level(L, V, mw, mb)
    return 2 * E / effective_width(E, L, V, mw, mb)


def peak(V, mw, mb):
    scale = 1 / np.sqrt(mw * V / C)
    res = minimize_scalar(lambda L: -slope(L, V, mw, mb),
                          bounds=(0.1 * scale, 5 * scale), method="bounded",
                          options={"xatol": 1e-9})
    return res.x, -res.fun


def mesh_state(L, V, mw, mb, refine=1):
    """Even ground state on the half line z >= 0, interface on a mesh node."""
    nw, nb, reach = 150 * refine, 1500 * refine, 600.0
    x = np.linspace(0, 1, nb + 1)[1:]
    z = np.concatenate([np.linspace(0, L / 2, nw + 1),
                        L / 2 + reach * np.sinh(7 * x) / np.sinh(7)])
    h = np.diff(z)
    in_barrier = np.arange(h.size) >= nw
    stiff = C / np.where(in_barrier, mb, mw) / h
    hb = h * in_barrier
    weight, weight_b, diag = h / 2, hb / 2, stiff.copy()
    weight[1:] += h[:-1] / 2
    weight_b[1:] += hb[:-1] / 2
    diag[1:] += stiff[:-1]
    diag = (diag + V * weight_b) / weight
    off = -stiff[:-1] / np.sqrt(weight[:-1] * weight[1:])
    val, vec = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
    psi = vec[:, 0] / np.sqrt(weight)
    psi = psi / np.sqrt(2 * np.sum(weight * psi**2))
    flux = np.diff(psi[nw - 2:nw + 1]) / h[nw - 2:nw] / mw
    flux_i = 1.5 * flux[1] - 0.5 * flux[0]
    outside = 2 * np.sum(weight_b * psi**2)
    return val[0], psi[0]**2, psi[nw]**2, flux_i, outside


def mesh_slope(L, V, mw, mb, refine=1):
    d = 0.01 * L
    return -(mesh_state(L + d, V, mw, mb, refine)[0]
             - mesh_state(L - d, V, mw, mb, refine)[0]) / (2 * d)


def mesh_peak(V, mw, mb):
    Ls = np.arange(0.8, 3.01, 0.1)
    spline = CubicSpline(Ls, [mesh_slope(L, V, mw, mb) for L in Ls])
    roots = spline.derivative().roots(extrapolate=False)
    assert len(roots) == 1
    return roots[0], float(spline(roots[0]))


# Rough typical values for GaAs between Al0.3Ga0.7As barriers
V0, m_w, m_b = 0.25, 0.067, 0.092
par = (V0, m_w, m_b)
ratio = m_b / m_w
monolayer = 0.565 / 2

# Slope formula, central-density form and interface form against the mesh
worst = 0.0
for L in (0.3, 1.0, 1.5, 3.0, 10.0):
    E, centre, wall, flux, _ = mesh_state(L, *par)
    ref = mesh_slope(L, *par)
    interface = V0 * wall - C * (m_b - m_w) * flux**2
    assert abs(E - level(L, *par)) < 1e-4 * E
    for value in (slope(L, *par), E * centre, interface):
        worst = max(worst, abs(value / ref - 1))
assert worst < 2e-3

# Thin and thick limits against the mesh
L_thin, L_thick = 0.1, 60.0
thin_law = m_b * V0**2 * L_thin / (2 * C)
thin_ratio = mesh_slope(L_thin, *par) / thin_law
bind_ratio = (V0 - mesh_state(L_thin, *par)[0]) / (thin_law * L_thin / 2)
assert abs(thin_ratio - 1) < 0.01 and abs(bind_ratio - 1) < 0.01
kappa_inf = np.sqrt(m_b * V0 / C)
W_thick = L_thick + 2 * ratio / kappa_inf
thick_ratio = mesh_slope(L_thick, *par) / (2 * C * np.pi**2 / (m_w * W_thick**3))
assert abs(thick_ratio - 1) < 0.01

# Peak: formula against mesh, and a scan for further maxima
L_pk, F_pk = peak(*par)
L_mesh, F_mesh = mesh_peak(*par)
assert abs(L_pk - L_mesh) < 0.01 and abs(F_pk / F_mesh - 1) < 1e-3
E_scan = V0 * np.linspace(1e-4, 1 - 1e-6, 20001)
F_scan = 2 * E_scan / effective_width(E_scan, thickness_of_level(E_scan, *par), *par)
turns = np.count_nonzero(np.diff(np.sign(np.diff(F_scan))))
assert turns == 1
W_min = minimize_scalar(lambda L: effective_width(level(L, *par), L, *par),
                        bounds=(0.3, 20), method="bounded")
assert W_min.x > L_pk

# Equal masses: universal peak angle against the mesh
theta = brentq(lambda t: 1 / np.tan(t) - 3 * np.tan(t) - t / (1 + t * np.tan(t)),
               0.1, 1.4)
c_L = 2 * theta / np.cos(theta)
c_F = np.sin(theta) * np.cos(theta)**3 / (theta * np.sin(theta) + np.cos(theta))
k0 = np.sqrt(m_w * V0 / C)
L_eq, F_eq = mesh_peak(V0, m_w, m_w)
assert abs(c_L / k0 - L_eq) < 0.01 and abs(c_F * V0 * k0 / F_eq - 1) < 1e-3

# Nonparabolic masses, with rough gaps of 1.42 eV (well) and 1.8 eV (barrier)
gap_w, gap_b = 1.42, 1.8
E_grid = V0 * np.linspace(0.02, 0.999, 20001)
F_par = -1 / np.gradient(thickness_of_level(E_grid, *par), E_grid)
assert abs(F_par.max() / F_pk - 1) < 1e-3
L_np = thickness_of_level(E_grid, V0, m_w * (1 + E_grid / gap_w),
                          m_b * (1 - (V0 - E_grid) / gap_b))
F_np = -1 / np.gradient(L_np, E_grid)
i_np = np.argmax(F_np)

E_pk, centre, wall, flux, outside = mesh_state(L_pk, *par)
mesh_shift = mesh_slope(L_pk, *par, refine=2) / mesh_slope(L_pk, *par) - 1
assert abs(mesh_shift) < 1e-3

print(f"V0 = {V0} eV, m_w = {m_w}, m_b = {m_b} (units of m0)")
print(f"mass ratio r = {ratio:.3f}; hbar^2/(2 m0) = {C:.5f} eV nm^2")
print(f"k0 = {k0:.4f} 1/nm; kappa_inf = {kappa_inf:.4f} 1/nm")
print("L nm | E meV | W nm | barrier prob. | F meV/nm | hard-wall F meV/nm")
for L in (0.3, 0.5, 1.0, L_pk, 2.0, 3.0, 5.0, 10.0, 20.0):
    E = level(L, *par)
    hard = 2 * C * np.pi**2 / (m_w * L**3)
    print(f"{L:.3f} | {1e3*E:.2f} | {effective_width(E, L, *par):.3f} | "
          f"{mesh_state(L, *par)[4]:.3f} | {1e3*slope(L, *par):.3f} | {1e3*hard:.4g}")
print(f"peak thickness, formula: {L_pk:.4f} nm; mesh: {L_mesh:.4f} nm")
print(f"peak slope, formula: {1e3*F_pk:.3f} meV/nm; mesh: {1e3*F_mesh:.3f} meV/nm")
print(f"peak thickness in monolayers of {monolayer:.4f} nm: {L_pk/monolayer:.2f}")
print(f"relative slope shift on mesh doubling: {mesh_shift:.1e}")
print(f"largest relative formula-mesh slope difference: {worst:.1e}")
print(f"number of turning points of F in scan: {turns}")
print(f"thickness of minimum W: {W_min.x:.3f} nm; minimum W: {W_min.fun:.3f} nm")
print(f"at peak: |psi(0)|^2 = {centre:.4f} 1/nm, |psi_wall|^2 = {wall:.4f} 1/nm")
print(f"at peak: V0*|psi_wall|^2 = {1e3*V0*wall:.3f} meV/nm")
print(f"at peak: mass term = {-1e3*C*(m_b-m_w)*flux**2:.3f} meV/nm")
print(f"mesh F / thin law at {L_thin} nm: {thin_ratio:.4f}")
print(f"mesh binding / thin law at {L_thin} nm: {bind_ratio:.4f}")
print(f"mesh F / thick law at {L_thick:.0f} nm: {thick_ratio:.4f}")
print(f"equal masses: theta = {theta:.5f} rad, k0*L_peak = {c_L:.4f}")
print(f"equal masses: F_peak/(V0*k0) = {c_F:.4f}")
print(f"equal masses 0.067: L_peak = {c_L/k0:.4f} nm; mesh: {L_eq:.4f} nm")
print(f"F^2 ratio, 5 nm to 10 nm: {(slope(5, *par)/slope(10, *par))**2:.2f}"
      f" (hard wall {2**6})")
print(f"F^2 ratio, 0.5 nm to peak: {(slope(0.5, *par)/F_pk)**2:.3f}")
print(f"nonparabolic gaps used: {gap_w} eV, {gap_b} eV")
print(f"nonparabolic peak: {L_np[i_np]:.3f} nm, {1e3*F_np[i_np]:.2f} meV/nm")
print(f"binding V0-E at peak: {1e3*(V0-E_pk):.2f} meV")
for T in (77, 300):
    V_T = V0 - KB * T * (1 - m_w / m_b)
    print(f"{T} K: kT = {1e3*KB*T:.2f} meV, binding/kT = {(V0-E_pk)/(KB*T):.2f}")
    print(f"{T} K: in-plane energy kT lowers barrier by {1e3*(V0-V_T):.2f} meV,"
          f" F at L_peak by {100*(1-slope(L_pk, V_T, m_w, m_b)/F_pk):.2f} %")
for name, L in (("peak", L_pk), ("one monolayer", monolayer)):
    actual = level(L, *par) - level(L + monolayer, *par)
    print(f"add 1 monolayer at {name}: drop {1e3*actual:.2f} meV,"
          f" linear {1e3*slope(L, *par)*monolayer:.2f} meV")
V_ox, m_si, m_ox = 3.1, 0.92, 0.5
L_ox, _ = peak(V_ox, m_si, m_ox)
print(f"rough Si/SiO2 set: V0 = {V_ox} eV, m_w = {m_si}, m_b = {m_ox}")
print(f"Si/SiO2 peak: {L_ox:.3f} nm; Si (001) atomic layer: {0.543/4:.3f} nm")
print("checks complete")
```

Output:

```
V0 = 0.25 eV, m_w = 0.067, m_b = 0.092 (units of m0)
mass ratio r = 1.373; hbar^2/(2 m0) = 0.03810 eV nm^2
k0 = 0.6630 1/nm; kappa_inf = 0.7770 1/nm
L nm | E meV | W nm | barrier prob. | F meV/nm | hard-wall F meV/nm
0.300 | 246.67 | 22.693 | 0.974 | 21.740 | 4.157e+05
0.500 | 241.07 | 14.255 | 0.930 | 33.823 | 8.98e+04
1.000 | 219.06 | 8.572 | 0.774 | 51.111 | 1.122e+04
1.339 | 201.13 | 7.488 | 0.661 | 53.723 | 4674
2.000 | 166.95 | 6.909 | 0.474 | 48.326 | 1403
3.000 | 125.47 | 7.218 | 0.293 | 34.765 | 415.7
5.000 | 75.80 | 8.804 | 0.131 | 17.220 | 89.8
10.000 | 30.54 | 13.608 | 0.032 | 4.488 | 11.22
20.000 | 10.13 | 23.555 | 0.006 | 0.860 | 1.403
peak thickness, formula: 1.3391 nm; mesh: 1.3392 nm
peak slope, formula: 53.723 meV/nm; mesh: 53.721 meV/nm
peak thickness in monolayers of 0.2825 nm: 4.74
relative slope shift on mesh doubling: 2.2e-06
largest relative formula-mesh slope difference: 1.4e-04
number of turning points of F in scan: 1
thickness of minimum W: 2.111 nm; minimum W: 6.901 nm
at peak: |psi(0)|^2 = 0.2671 1/nm, |psi_wall|^2 = 0.2269 1/nm
at peak: V0*|psi_wall|^2 = 56.737 meV/nm
at peak: mass term = -3.014 meV/nm
mesh F / thin law at 0.1 nm: 0.9956
mesh binding / thin law at 0.1 nm: 0.9977
mesh F / thick law at 60 nm: 1.0001
equal masses: theta = 0.47721 rad, k0*L_peak = 1.0745
equal masses: F_peak/(V0*k0) = 0.2907
equal masses 0.067: L_peak = 1.6205 nm; mesh: 1.6205 nm
F^2 ratio, 5 nm to 10 nm: 14.72 (hard wall 64)
F^2 ratio, 0.5 nm to peak: 0.396
nonparabolic gaps used: 1.42 eV, 1.8 eV
nonparabolic peak: 1.332 nm, 53.09 meV/nm
binding V0-E at peak: 48.87 meV
77 K: kT = 6.64 meV, binding/kT = 7.37
77 K: in-plane energy kT lowers barrier by 1.80 meV, F at L_peak by 1.08 %
300 K: kT = 25.85 meV, binding/kT = 1.89
300 K: in-plane energy kT lowers barrier by 7.02 meV, F at L_peak by 4.20 %
add 1 monolayer at peak: drop 15.05 meV, linear 15.18 meV
add 1 monolayer at one monolayer: drop 8.28 meV, linear 5.81 meV
rough Si/SiO2 set: V0 = 3.1 eV, m_w = 0.92, m_b = 0.5
Si/SiO2 peak: 0.178 nm; Si (001) atomic layer: 0.136 nm
checks complete
```
